Diagonalisation cost when a slab's lateral dimensions are doubled

**Problem**

The growth of HfO₂ from the precursor HfCl₄ is to be studied on a slab: a film of fixed thickness, repeated periodically in its plane, with vacuum above and below. The slab is cut from cubic HfO₂ with (111) faces and has four O–Hf–O layers. The lattice constant is a = 0.51 nm, a rough value. The lateral cell has 3×3 surface units. To move the periodic images of an adsorbed molecule further apart, both lateral cell vectors are doubled, giving 6×6 units.

(a) By what factor does the number of slab atoms grow?

(b) By what factor does the cost of one full matrix diagonalisation grow, at one k-point in each cell, when the matrices are large? How close is the given slab to that limit?

(c) How does the answer change if both cells must sample the electron states equally well, if one HfCl₄ molecule is present in each cell, or if diagonalisation takes only half of the small cell's run time?

"Cost" means the number of arithmetic operations. The method, the basis functions on each kind of atom and the type of arithmetic (real numbers) are the same for both cells.

**Solution**

**(a) Counting atoms**

Let a₁ and a₂ be the lateral cell vectors. The cell area is

A = |a₁ × a₂|.

After doubling it is

|2a₁ × 2a₂| = 4|a₁ × a₂| = 4A.

Thickness and structure are unchanged, so the number of atoms per area is unchanged too, and the number of atoms N becomes 4N. The thickness does not double, which is why the factor is 2² and not 2³.

For the given slab, neighbouring Hf atoms in a (111) layer are a/√2 apart, and the two lateral vectors enclose 120°. One surface unit therefore has the area

(a²/2) sin 120° = √3 a²/4.

The layers are a/√3 apart. One surface unit of one layer thus fills the volume

(√3 a²/4)(a/√3) = a³/4.

The cubic cell of volume a³ holds four HfO₂ units, so this volume holds one of them, or three atoms. Hence

N(3×3) = 9 × 4 × 3 = 108,
N(6×6) = 36 × 4 × 3 = 432.

The factor is 4. The cell side grows from 1.08 to 2.16 nm and the area from 1.01 to 4.05 nm², while the thickness, taken as four layer spacings, stays at 1.18 nm.

**(b) From atoms to matrix order**

Each electron state is written as a sum of n basis functions, and its n coefficients follow from an n×n matrix problem. With functions centred on atoms, n is the sum of the functions of all atoms. The def2-SVP basis, with an effective core potential replacing the inner electrons of Hf, has 32 functions on Hf and 14 on O. The small cell has 36 Hf and 72 O atoms, the large one 144 and 288:

n(3×3) = 36 × 32 + 72 × 14 = 2160,
n(6×6) = 144 × 32 + 288 × 14 = 8640.

So n also grows by 4. What remains is the dependence of the cost on n.

**Why the cost is cubic**

A standard way to diagonalise a real symmetric matrix first brings it to tridiagonal form, with entries on the diagonal and next to it only. It does so column by column, using reflections. Let x be the part of a column below the diagonal, with k entries, and let e be the vector (1, 0, …, 0). Choose α = ±|x| and set

v = x − αe,  β = 2/(vᵀv),  P = 1 − βvvᵀ.

To see that P clears the column, use xᵀx = α² and write x₁ for the first entry of x:

vᵀv = xᵀx − 2αx₁ + α² = 2(α² − αx₁),
vᵀx = xᵀx − αx₁ = α² − αx₁ = vᵀv/2.

Therefore βvᵀx = 1 and Px = x − v = αe: all entries but the first vanish. The sign of α is taken opposite to that of x₁, so that v₁ = x₁ − α involves no cancellation.

The remaining block S, of order k, must be reflected from both sides. With p = βSv, and using Sᵀ = S,

PSP = S − vpᵀ − pvᵀ + β(vᵀp)vvᵀ.

Define K = βvᵀp/2 and w = p − Kv. Then

vwᵀ + wvᵀ = vpᵀ + pvᵀ − 2Kvvᵀ,

and since 2K = β(vᵀp),

PSP = S − vwᵀ − wvᵀ.

Now count the operations.

1. The product Sv needs k² multiplications and k(k − 1) additions, together 2k² − k.
2. The new block is symmetric, so k(k + 1)/2 entries are computed. Each takes two multiplications, one addition and one subtraction, together 2k² + 2k.
3. The work on single vectors is proportional to k. It consists of three scalar products (6k − 3), three scalings or subtractions of whole vectors (3k) and four single operations, together 9k + 1.

One reflection costs 4k² + 10k + 1. The block order k runs from n − 1 down to 2, and the sums needed are

Σk² = n³/3 − n²/2 + n/6 − 1,
Σk = n²/2 − n/2 − 1,
Σ1 = n − 2.

The reduction therefore costs

4Σk² + 10Σk + Σ1 = (4/3)n³ + 3n² − (10/3)n − 16.

The eigenvectors of the tridiagonal matrix must then be carried back through the same reflections. Each reflection acts on k rows of n columns. Forming vᵀZ for the block Z of those rows takes kn multiplications and (k − 1)n additions, scaling by β takes n, and subtracting the product of v with the result takes 2kn. This is 4kn, and the sum is

4nΣk = 2n³ − 2n² − 4n.

The total is

C(n) = (10/3)n³ + n² − (22/3)n − 16.

Carrying out the reduction and the return of the eigenvectors with every addition, subtraction, multiplication and division counted gave 696 for n = 6, 46464 for n = 24 and 2957616 for n = 96, in agreement with this formula.

The cubic law has a simple meaning: about n reflections each touch a number of entries of order n².

**The factor**

Replace n by 4n and subtract 64C(n), so that the cubic terms cancel:

C(4n) − 64C(n) = (16 − 64)n² − (22/3)(4 − 64)n − 16 + 1024
= −48n² + 440n + 1008.

Hence

C(4n)/C(n) = 64 + (−48n² + 440n + 1008)/C(n).

For large n the fraction tends to −48n²/(10n³/3) = −14.4/n, which vanishes. The asymptotic factor is

4³ = 64.

The correction changes sign near n = 11. This is why the ratio is 66.76 from n = 6 to 24, above the limit, but 63.65 from n = 24 to 96, below it. For the slab, −14.4/2160 = −0.007, and the ratio is 63.99. As far as the counted operations go, the slab has reached the asymptotic regime.

**What was not counted**

Square roots are left out; there is one per reflection, so their number grows as n. Also left out is the solution of the tridiagonal problem itself. The usual methods for it need a number of operations that grows no faster than n³, while the reduction and the return of the eigenvectors already grow as n³. The total therefore remains cubic, and the limit remains 64 provided the n³ coefficient of this step settles to a constant. The step need not be small: the QL method with eigenvectors costs about 4n³ to 7n³, depending on the matrix, more than the counted (10/3)n³, and its coefficient still falls slowly with n. For random matrices of order 150 and 600 the ratio including it is about 60. The figure 63.99 therefore describes the counted operations only.

Atom-centred functions overlap, so the actual problem is Hc = εSc, where S now denotes the overlap matrix, ε the energy and c the coefficients. It is first turned into an ordinary eigenvalue problem by factorising S into triangular matrices and applying their inverses to H. Solving one triangular system takes about n² operations, and n columns need about n³. This adds to the coefficient 10/3 but leaves the power, and so the factor 64, as it is.

**Time and storage**

The counted operations are 3.36×10¹⁰ for the small cell and 2.15×10¹² for the large one. At an assumed sustained speed of 20 Gflop/s (20×10⁹ operations per second),

3.36×10¹⁰ / 20×10⁹ s⁻¹ = 1.7 s,
2.15×10¹² / 20×10⁹ s⁻¹ = 108 s.

These times apply to one diagonalisation, and a self-consistent calculation repeats it in every cycle. With the uncounted parts they would be longer. One matrix of n² real numbers at 8 bytes each takes 37 MB and 597 MB, a factor 4² = 16.

Clock time need not follow the operation count. On one machine, finding the eigenvalues alone of random symmetric matrices took 0.0100 s for n = 400 and 0.434 s for n = 1600, a factor of 43. Dividing the leading count 4n³/3 by these times gives about 8.5 and 12.6 Gflop/s. The larger matrix was thus processed at a higher speed, which lowers the factor from 64 to 64 × 8.5/12.6 ≈ 43. Why the speed rose was not examined. The factor 64 in time requires equal speed for both sizes.

**The same factor with plane waves**

In a plane-wave basis, n is the number of reciprocal vectors G with kinetic energy G²/2 below a cutoff E, in Hartree atomic units. They fill a sphere of radius √(2E) with density Ω/(2π)³, where Ω is the cell volume including vacuum. So

n ≈ [Ω/(2π)³] (4π/3)(2E)^{3/2} = Ω(2E)^{3/2}/(6π²).

With E and the vacuum height held fixed, Ω and n grow by 4. For a cutoff of 400 eV and a cell height of 2.68 nm (four layer spacings plus 1.5 nm of vacuum), direct counting gives 49305 and 197157 plane waves, a ratio of 3.999. The small departure from 4 comes from grid points near the surface of the sphere.

A full matrix of order 197157 would take about 311 GB at 8 bytes per entry, so one would rather compute the lowest M states by iteration. Keeping them orthogonal requires about M² scalar products of length n. Both M and n grow by 4, so this step again costs 4² × 4 = 64 times as much.

**(c) Equal sampling of the electron states**

The larger cell at one k-point contains more information than the smaller cell at one k-point. Suppose the large cell is an unchanged repetition of the small one. A state of the small cell is multiplied by a phase factor exp(iθ₁) or exp(iθ₂) on moving by a₁ or a₂. It fits the doubled cell at its Γ point, where states repeat without a phase, if

exp(2iθ₁) = 1 and exp(2iθ₂) = 1.

Each θ is then 0 or π, which allows four combinations. Each gives n states, and together they make up all 4n states of the large cell. One diagonalisation of order 4n thus yields the same levels as four of order n:

C(4n)/[4C(n)] → 64/4 = 16.

This was tested on a simple model with one orbital per atom at the slab's atomic positions. The 432 levels of the large cell and the four sets of 108 levels agreed within 4×10⁻¹⁴ eV, which is rounding error.

The slab also has a threefold axis, which turns the combinations (π, 0), (0, π) and (π, π) into one another. In the model their levels agreed within 2×10⁻¹⁴ eV. Two diagonalisations of the small cell then suffice, and the factor is 64/2 = 32. If an adsorbate or a distortion removes every symmetry that links these three combinations, the factor is 16 again. If a mirror plane still links two of them, three diagonalisations are needed and the factor is 64/3 ≈ 21.

In the same model, the summed energy of the filled states per HfO₂ unit at Γ alone was −12.11304 eV for both cells. To the printed digits, the extra sampling of the large cell changed nothing in this sum, although single levels do differ between the four combinations. This result holds for the model only. The model's parameters are round values, and its energy is no prediction for HfO₂.

The phase factors above are +1 or −1, so the matrices stay real. At a general k-point they are complex in the usual basis of Bloch sums. The bare slab has an inversion centre, and combining the functions of atoms that inversion exchanges would make its matrices real again, but a program that does not use this works with complex numbers. A complex multiplication and addition take eight real operations instead of two, so the cost is about four times higher. If the small cell is run at such a point in complex arithmetic and the large one at Γ in real arithmetic, the factor is about 64/4 = 16 even with one k-point each.

**One molecule in each cell**

One HfCl₄ molecule adds 32 + 4 × 18 = 104 functions, as Cl has 18. It is present once in each cell, so not everything is multiplied by four:

[(8640 + 104)/(2160 + 104)]³ = (8744/2264)³ ≈ 57.6.

The value depends slightly on the basis: def2-TZVP gives 57.2 and def2-QZVP 57.1. The coverage meanwhile falls from one molecule per 1.01 nm² to one per 4.05 nm². If the coverage were held fixed, with four molecules in the large cell, the factor would return to 64.

The gain is the larger separation. For molecules that carry fixed parallel dipoles, each pair interaction falls as 1/R³ at distances R well beyond the molecular size. The free HfCl₄ molecule is tetrahedral and has no dipole; one arises only on adsorption. If the polarisation of the film is neglected, doubling every R reduces the sum over the images in the plane to 1/8. In a cell that also repeats along the normal, as with plane waves, the images above and below do not move apart. For dipoles p normal to the surface and in units of p²/(4πε₀) per nm³, the in-plane sum falls from 8.71 to 1.09, but these images add a uniform-field term −4π/Ω that falls only from −4.63 to −1.16, so the total goes from about 4.1 to about −0.1. The factor 1/8 then requires a dipole correction that removes this term. In this estimate, an eightfold weaker image interaction costs about 58 times more arithmetic. A real oxide film is polarised by the dipoles, and its thickness does not double with R, so the reduction on the slab is only roughly eightfold. For a point dipole normal to the surface, 0.15 to 0.3 nm above a uniform dielectric layer 1.18 nm thick with relative permittivity 4.5 or 25, the factor lies between 6.6 and 7.7.

**When diagonalisation is only part of the run**

Let a share f of the small cell's run time be cubic in N and the rest linear. The run time then grows by

64f + 4(1 − f) = 4 + 60f.

For f = 1/2 this is 34. In the large cell the cubic part makes up 32/34, or 94 %, of the time, so a second doubling would come close to the full factor. The formula assumes an equal number of self-consistency cycles; if the large cell needs more, the time for all work repeated in every cycle is multiplied further by the ratio of the cycle numbers.

**Table of cases**

The first three rows are asymptotic factors for one k-point in each cell. The others refer to the doubling of both lateral sides.

| Case | Atoms | Cost |
|---|---|---|
| One lateral side doubled | 2 | 8 |
| Both lateral sides doubled | 4 | 64 |
| Both sides and thickness doubled | 8 | 512 |
| Equal sampling, no symmetry | 4 | 16 |
| Equal sampling, threefold axis | 4 | 32 |
| One HfCl₄ in each cell | 3.87 | 57.6 |
| Half of small run linear in N | 4 | 34 |

The atom factor 3.87 is (432 + 5)/(108 + 5).

**How far the slab stands for a real film**

The slab is thinner than many practical HfO₂ films, which are often a few nanometres thick. Real films may be amorphous or monoclinic rather than cubic, and a growing surface also carries reaction products such as hydroxyl groups when water is the other reactant. A different thickness or density changes n, and with it the times, but not the factor 64, as long as both cells have the same number of atoms of each kind per area. Surface groups at fixed coverage also grow by four. What a real surface does break is the repetition assumed for equal sampling: once atoms in the large cell move independently, four small calculations no longer reproduce its levels. The factor 16 then still compares the costs, but no longer two routes to the same result.

The computed values are collected in the numerical output.

Calculated quantities

```
cubic lattice constant (rough input): 0.51 nm
O-Hf-O layers: 4, thickness 1.18 nm
lateral side = image distance, small, large: 1.08, 2.16 nm
cell area, small and large: 1.01, 4.05 nm^2
atoms, small and large: 108, 432; ratio 4
Hf atoms, small and large: 36, 144
def2-SVP functions per atom Hf, O, Cl: 32, 14, 18
matrix order n, small and large: 2160, 8640
plane-wave cutoff 400 eV, vacuum 1.5 nm
plane waves counted: 49305, 197157; ratio 3.999
plane waves by volume formula: 49308, 197231
n^3 coefficient, reduction: 1.3333
n^3 coefficient, eigenvector return: 2.0000
counted operations n=6, 24, 96: 696, 46464, 2957616
cost ratio n=6 to 24: 66.76
cost ratio n=24 to 96: 63.65
operations for slab, small and large: 3.360e+10, 2.150e+12
cost ratio for slab: 63.9934
assumed sustained speed: 20 Gflop/s
time at that speed: 1.68 s, 107.5 s
one real matrix, 8 bytes per entry: 37.3 MB, 597.2 MB; ratio 16
folding: largest level mismatch 4.0e-14 eV
three zone-edge points: largest mismatch 1.5e-14 eV
distinct k-points among the four: 2
cost ratio, equal sampling, no symmetry: 16.00
cost ratio, equal sampling, symmetry: 32.00
model band energy per HfO2, Gamma only, small: -12.11304 eV
model band energy per HfO2, Gamma only, large: -12.11304 eV
functions of one HfCl4 adsorbate: 104
cost ratio with one HfCl4 in both cells: 57.60
run-time ratio, cubic share 0.5, rest linear: 34.00
measured eigenvalue-only times n=400, 1600: 0.0100, 0.4337 s
measured time ratio (machine dependent): 43.4
```
